Dear colleague,

Take one excess electron in CeO₂ that can turn a Ce⁴⁺ ion into Ce³⁺ and bind itself there as a small polaron. How do its thermal charge transition level and its tendency to stay on one site respond when one thing at a time is changed?

(a) The curvature u of the density functional is raised.
(b) A term (U/2)(f − f²) is added for the 4f occupation f.
(c) The lattice is softened.
(d) The lattice is held undistorted.

THE RESULT

Let f run from 0 to 1, and let Q be the amplitude of the distortion around the ion. With linear coupling g and stiffness K, take the static energy

E(f,Q) = e₀f + uf²/2 − gfQ + KQ²/2.

Janak's theorem, for orbitals made self-consistent at each f, gives the 4f eigenvalue at fixed Q:

ε(f,Q) = ∂E/∂f = e₀ + uf − gQ.

The force vanishes at Q = gf/K. Along this relaxed path the term (∂E/∂Q)(dQ/df) is therefore zero, and dE/df = ε. With the relaxation energy E_R = g²/(2K),

E(f) = e₀f + (u/2 − E_R)f².

The thermal level is the electron reservoir energy at which the relaxed empty and filled states have equal energy:

λ = E(1) − E(0) = ∫₀¹ ε df = e₀ + u/2 − E_R.

This equals ε at f = 1/2 and half the full distortion.

Now share the electron among N equivalent sites, leaving out hopping and all coupling between sites. The energy is e₀ + (u/2 − E_R)Σfᵢ², where Σfᵢ = 1. Equal shares give Σfᵢ² = 1/N, the smallest possible value; one filled site gives 1, the largest. Equal spreading therefore costs

S = (E_R − u/2)(1 − 1/N).

The electron stays on one site if u < 2E_R and spreads if u > 2E_R.

SIGNS BY REASONING

(a) A larger u penalises the filled site, so λ rises and S falls. Past u = 2E_R, S changes sign.

(b) The added term vanishes at f = 0 and at f = 1, so λ stays put. It is positive in between, so it penalises shared charge and S rises.

(c) A softer lattice relaxes further. E_R grows, λ falls and S rises.

(d) Without distortion E_R drops out. The addition energy rises to e₀ + u/2, and any positive u favours spreading.

SIZES BY CALCULATION

For E_R, I model the electron as a charged spherical shell of assumed radius r = 2.0 Å in a linear dielectric continuum. Its field energy is e²/(8πε₀εr), where ε₀ is the vacuum permittivity. The ions relax the screening from ε∞ to the static value ε_s, so

E_R = e²/(8πε₀r) · (1/ε∞ − 1/ε_s).

For one undamped polar branch, the Lyddane–Sachs–Teller relation gives ε_s = ε∞ω_LO²/ω_TO². The compiled values are ε∞ = 5.31 ("Toward a consistent prediction of defect chemistry") and ω_LO = 595 cm⁻¹, ω_TO = 272 cm⁻¹ (SRNL-STI-2020-00011). They give ε_s = 25.4 and, for the model, E_R = 0.536 eV.

I also assume u = 0.8 eV and N = 4. The value of e₀ in this reference case serves as a fixed energy zero.

Reference: λ = −0.136 eV and S = 0.102 eV. The electron stays on one site.

(a) Raise u to 1.4 eV at fixed e₀. λ rises by 0.300 eV to 0.164 eV, and S becomes −0.123 eV. The threshold 2E_R = 1.07 eV has been crossed, and the electron spreads.

(b) Add the term with U = 0.6 eV. It changes e₀ to e₀ + U/2 and u to u − U. The two shifts cancel in λ, which remains −0.136 eV, while S rises to 0.327 eV. Measured from the raised empty level e₀ + U/2, however, λ lies U/2 = 0.300 eV deeper than before.

(c) Lower ω_TO² by 20 %, keeping ε∞, r and Ω² = ω_LO² − ω_TO² fixed. Rewriting the relaxation energy as

E_R = e²/(8πε₀ε∞r) · Ω²/(ω_TO² + Ω²)

shows that the stiffness felt by the polaron scales as ω_TO² + Ω², of which ω_TO² supplies 20.9 %. E_R therefore grows by just 4.36 %. λ falls by 23.4 meV, and S rises to 0.120 eV.

(d) Hold Q = 0. The addition energy is 0.400 eV, higher than the reference λ by the full E_R, and S = −0.300 eV. The electron spreads.

Changes (a) and (b) separate two questions you might put to a calculation. The level depends on the energies at f = 0 and f = 1; localisation depends also on the energy between them. An unchanged λ therefore does not imply an unchanged tendency to localise.

With best regards